**Exact error in mean exit time from slowing a reversible step**

A particle hops from A to B at rate a, returns at rate b, and leaves irreversibly from B at rate e. Dividing a and b by a common factor s changes the mean exit time by (s−1)/a for a start in A and by zero for a start in B. The program asserts this by symbolic solution, by integrating survival probabilities from matrix exponentials, and by event-by-event Monte Carlo simulation. It also asserts the variance formulas, the event counts, the largest s for a 1% error, and the results for one-way slowing, return after exit, direct exit from A and saddle disorder. For rough parameters of CO in the oxide on SiC at 1400 K and s = 100, the error from A is 7.51 ns, or 25% of the true mean. The Monte Carlo estimates are 7.22 ns from A and −0.44 ns from B, each with a standard error of 0.33 ns. Slowing reduces the mean number of events from A by a factor of 77, but it broadens the exit-time distribution for both starts.

## Check in Python

```python
"""Error in mean exit time when a reversible step is slowed.

Network: A -> B (rate a), B -> A (rate b), B -> outside (rate e).
Both a and b are divided by the same factor s; e is unchanged.
Result under test: the mean exit time grows by exactly (s-1)/a for a
start in A, and by exactly zero for a start in B.
The example is a CO molecule in the oxide growing on SiC, with rough
round parameters. Times are in ns, rates in 1/ns, energies in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

ATTEMPT = 1.0e13 * 1.0e-9          # attempts per ns
BARRIER_AB, BARRIER_BA, BARRIER_EXIT = 0.80, 0.60, 1.30
TEMPERATURE = 1400.0
SLOW = 100.0
DISORDER = 0.10                    # standard deviation of a saddle energy


def thermal_energy(temperature):
    return const.k * temperature / const.e


def arrhenius(barrier, temperature):
    return ATTEMPT * np.exp(-barrier / thermal_energy(temperature))


def rates_at(temperature):
    return tuple(arrhenius(barrier, temperature)
                 for barrier in (BARRIER_AB, BARRIER_BA, BARRIER_EXIT))


def generator(a, b, e, direct_exit=0.0):
    """Transition-rate matrix among the transient states A and B."""
    return np.array([[-(a + direct_exit), a], [b, -(b + e)]])


def solved_means(matrix):
    return np.linalg.solve(-matrix, np.ones(len(matrix)))


def survival_moments(matrix):
    """Mean and variance from integrals of the survival probability."""
    nodes, weights = np.polynomial.legendre.leggauss(400)
    low, high = np.log(1e-9), np.log(4000.0)
    times = np.exp(0.5 * (high - low) * nodes + 0.5 * (high + low))
    weights = weights * 0.5 * (high - low) * times
    survival = np.array([expm(matrix * t).sum(axis=1) for t in times])
    first = weights @ survival
    second = (2.0 * weights * times) @ survival
    return first, second - first**2


def simulate(a, b, e, start_in_a, walkers, rng):
    """Event-by-event kinetic Monte Carlo for independent walkers."""
    in_a = np.full(walkers, start_in_a)
    clock = np.zeros(walkers)
    events = np.zeros(walkers)
    active = np.arange(walkers)
    while active.size:
        here_a = in_a[active]
        total_rate = np.where(here_a, a, b + e)
        clock[active] += rng.exponential(size=active.size) / total_rate
        events[active] += 1
        exits = (~here_a) & (rng.random(active.size) * (b + e) < e)
        in_a[active] = ~here_a
        active = active[~exits]
    return clock, events


def mean_and_error(sample):
    return sample.mean(), sample.std(ddof=1) / np.sqrt(sample.size)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Symbolic solution of the first-event equations.
sa, sb, se, ss, ta, tb = sp.symbols("a b e s ta tb", positive=True)
solution = sp.solve([sa / ss * (ta - tb) - 1,
                     (sb / ss + se) * tb - 1 - sb / ss * ta],
                    [ta, tb], dict=True)[0]
shift_a = solution[ta] - solution[ta].subs(ss, 1)
shift_b = solution[tb] - solution[tb].subs(ss, 1)
assert sp.simplify(shift_a - (ss - 1) / sa) == 0
assert sp.simplify(shift_b) == 0

# Means and variances from the survival probability.
a, b, e = rates_at(TEMPERATURE)
kt = thermal_energy(TEMPERATURE)
true_mean, true_var = survival_moments(generator(a, b, e))
slow_mean, slow_var = survival_moments(generator(a / SLOW, b / SLOW, e))
error = slow_mean - true_mean
predicted_error = (SLOW - 1) / a
assert abs(true_mean[0] - (a + b + e) / (a * e)) < 1e-6
assert abs(true_mean[1] - (1 + b / a) / e) < 1e-6
assert abs(error[0] - predicted_error) < 1e-6
assert abs(error[1]) < 1e-6
relative_error = error[0] / true_mean[0]
assert abs(relative_error - (SLOW - 1) * e / (a + b + e)) < 1e-6
for factor, variance in ((1.0, true_var), (SLOW, slow_var)):
    var_b = (1 + b / a)**2 / e**2 + 2 * factor * b / (e * a**2)
    var_a = var_b + factor**2 / a**2
    assert np.allclose(variance, [var_a, var_b], rtol=1e-6)

# Equilibrium start: weights from the null vector of the closed pair.
closed = np.array([[-a, b], [1.0, 1.0]])
equilibrium = np.linalg.solve(closed, [0.0, 1.0])
equilibrium_error = equilibrium @ error
assert abs(equilibrium_error - b / (a + b) * predicted_error) < 1e-6

# Stochastic trajectories; five standard errors allow for sampling noise.
rng = np.random.default_rng(2718)
WALKERS = 20000
sampled = {}
for start, start_in_a in enumerate((True, False)):
    for factor in (1.0, SLOW):
        clock, events = simulate(a / factor, b / factor, e,
                                 start_in_a, WALKERS, rng)
        sampled[start, factor] = (mean_and_error(clock),
                                  mean_and_error(events))
        expected = true_mean[start] if factor == 1.0 else slow_mean[start]
        value, noise = sampled[start, factor][0]
        assert abs(value - expected) < 5 * noise
        if start_in_a:
            value, noise = sampled[start, factor][1]
            assert abs(value - 2 * (1 + b / (factor * e))) < 5 * noise
sample_error, sample_noise = [], []
for start in (0, 1):
    (m1, n1), (m2, n2) = sampled[start, 1.0][0], sampled[start, SLOW][0]
    sample_error.append(m2 - m1)
    sample_noise.append(np.hypot(n1, n2))
    assert abs(sample_error[start] - error[start]) < 5 * sample_noise[start]
assert sample_error[0] > 5 * sample_noise[0]
events_true = 2 * (1 + b / e)
events_slow = 2 * (1 + b / (SLOW * e))

# Largest slowing factor for a one per cent error, found by root search.
TOLERANCE = 0.01
reference = solved_means(generator(a, b, e))[0]
largest_factor = brentq(
    lambda s: solved_means(generator(a / s, b / s, e))[0] / reference
    - 1 - TOLERANCE, 1.0, 1000.0)
assert np.isclose(largest_factor, 1 + TOLERANCE * (a + b + e) / e, rtol=1e-7)

# Slowing one direction only.
one_way_error = solved_means(generator(a / SLOW, b, e))[0] - reference
assert np.isclose(one_way_error, (SLOW - 1) * (1 + b / e) / a, rtol=1e-8)


# Return after exit: a third pocket C, one way back and three ways onward.
def with_return(factor):
    back, onward = e, 3 * e
    return solved_means(np.array([
        [-a / factor, a / factor, 0.0],
        [b / factor, -(b / factor + e), e],
        [0.0, back, -(back + onward)]]))


return_mean = with_return(1.0)
return_error = with_return(SLOW) - return_mean
assert np.allclose(return_error[:2], [predicted_error, 0.0], atol=1e-7)

# Direct exit from A over a saddle at the same absolute energy.
barrier_direct = BARRIER_EXIT + BARRIER_AB - BARRIER_BA
direct = arrhenius(barrier_direct, TEMPERATURE)
direct_means = []
for s in (1.0, SLOW):
    value = solved_means(generator(a / s, b / s, e, direct))[0]
    formula = (a + b + s * e) / (a * e + direct * (b + s * e))
    assert np.isclose(value, formula, rtol=1e-9)
    direct_means.append(value)
direct_error = direct_means[1] - direct_means[0]
assert abs(direct_error - predicted_error) > 0.1 * predicted_error

# Gaussian disorder of one saddle energy at a time, averaged over sites.
nodes, weights = np.polynomial.hermite.hermgauss(40)
weights = weights / np.sqrt(np.pi)
boltzmann = np.exp(-np.sqrt(2) * DISORDER * nodes / kt)
exit_disorder_mean = sum(
    w * solved_means(generator(a, b, e * f))[0]
    for w, f in zip(weights, boltzmann))
pair_disorder_error = sum(
    w * (solved_means(generator(a * f / SLOW, b * f / SLOW, e))[0]
         - solved_means(generator(a * f, b * f, e))[0])
    for w, f in zip(weights, boltzmann))
disorder_factor = np.exp(DISORDER**2 / (2 * kt**2))
assert np.isclose(pair_disorder_error, disorder_factor * predicted_error,
                  rtol=1e-7)
assert np.isclose(exit_disorder_mean,
                  1 / a + disorder_factor * (1 + b / a) / e, rtol=1e-7)

# Leading tunnelling correction, with saddle frequency = attempt frequency.
quantum_ratio = const.h * ATTEMPT * 1e9 / (const.k * TEMPERATURE)
tunnelling = quantum_ratio**2 / 24
memory_ratio = (b + e) / ATTEMPT

show("Temperature", TEMPERATURE, "K")
show("Thermal energy kT", kt, "eV")
show("Attempt frequency", ATTEMPT * 1e9, "1/s")
show("Barrier A to B", BARRIER_AB, "eV")
show("Barrier B to A", BARRIER_BA, "eV")
show("Barrier for exit from B", BARRIER_EXIT, "eV")
show("Slowing factor s", SLOW)
show("Rate a (A to B)", a, "1/ns")
show("Rate b (B to A)", b, "1/ns")
show("Rate e (exit)", e, "1/ns")
show("True mean from A", true_mean[0], "ns")
show("Slowed mean from A", slow_mean[0], "ns")
show("Error from A, survival integral", error[0], "ns")
show("Error from A, formula (s-1)/a", predicted_error, "ns")
show("Relative error from A", 100 * relative_error, "%")
show("True mean from B", true_mean[1], "ns")
show("Slowed mean from B", slow_mean[1], "ns")
show("Equilibrium probability of A", equilibrium[0])
show("Error from equilibrium start", equilibrium_error, "ns")
show("True standard deviation from A", np.sqrt(true_var[0]), "ns")
show("Slowed standard deviation from A", np.sqrt(slow_var[0]), "ns")
show("True standard deviation from B", np.sqrt(true_var[1]), "ns")
show("Slowed standard deviation from B", np.sqrt(slow_var[1]), "ns")
show("Monte Carlo walkers per run", WALKERS)
for name, value, noise in zip("AB", sample_error, sample_noise):
    print(f"Monte Carlo error from {name}: {value:.2f} ns, "
          f"standard error {noise:.2f} ns")
show("Mean events from A, true rates", events_true)
show("Mean events from A, slowed", events_slow)
show("Reduction in events", events_true / events_slow, "times")
show("Largest s for 1% error from A", largest_factor)
show("Error from A if only A to B is slowed", one_way_error, "ns")
show("Mean from A with return after exit", return_mean[0], "ns")
show("Slowing error with return after exit", return_error[0], "ns")
show("Barrier for direct exit from A", barrier_direct, "eV")
show("Rate of direct exit from A", direct, "1/ns")
show("Mean from A with direct exit", direct_means[0], "ns")
show("Slowing error with direct exit", direct_error, "ns")
show("Saddle disorder, standard deviation", DISORDER, "eV")
show("Disorder factor", disorder_factor)
show("Mean from A with exit-saddle disorder", exit_disorder_mean, "ns")
show("Slowing error with A-B saddle disorder", pair_disorder_error, "ns")
show("Tunnelling correction to a rate", 100 * tunnelling, "%", 3)
show("Vibration period / residence time in B", 100 * memory_ratio, "%", 3)
for temperature in (1300.0, 1500.0):
    ra, rb, re = rates_at(temperature)
    before = solved_means(generator(ra, rb, re))[0]
    after = solved_means(generator(ra / SLOW, rb / SLOW, re))[0]
    show(f"Relative error from A at {temperature:.0f} K",
         100 * (after / before - 1), "%")
print("verified")
```

Running it gives:

```
Temperature: 1400 K
Thermal energy kT: 0.12064 eV
Attempt frequency: 1e+13 1/s
Barrier A to B: 0.8 eV
Barrier B to A: 0.6 eV
Barrier for exit from B: 1.3 eV
Slowing factor s: 100
Rate a (A to B): 13.186 1/ns
Rate b (B to A): 69.198 1/ns
Rate e (exit): 0.20903 1/ns
True mean from A: 29.965 ns
Slowed mean from A: 37.473 ns
Error from A, survival integral: 7.5077 ns
Error from A, formula (s-1)/a: 7.5077 ns
Relative error from A: 25.055 %
True mean from B: 29.889 ns
Slowed mean from B: 29.889 ns
Equilibrium probability of A: 0.83994
Error from equilibrium start: 6.306 ns
True standard deviation from A: 29.953 ns
Slowed standard deviation from A: 36.492 ns
True standard deviation from B: 29.953 ns
Slowed standard deviation from B: 35.695 ns
Monte Carlo walkers per run: 20000
Monte Carlo error from A: 7.22 ns, standard error 0.33 ns
Monte Carlo error from B: -0.44 ns, standard error 0.33 ns
Mean events from A, true rates: 664.09
Mean events from A, slowed: 8.6209
Reduction in events: 77.033 times
Largest s for 1% error from A: 4.9513
Error from A if only A to B is slowed: 2492.9 ns
Mean from A with return after exit: 41.523 ns
Slowing error with return after exit: 7.5077 ns
Barrier for direct exit from A: 1.5 eV
Rate of direct exit from A: 0.039833 1/ns
Mean from A with direct exit: 14.96 ns
Slowing error with direct exit: 1.3179 ns
Saddle disorder, standard deviation: 0.1 eV
Disorder factor: 1.4099
Mean from A with exit-saddle disorder: 42.217 ns
Slowing error with A-B saddle disorder: 10.585 ns
Tunnelling correction to a rate: 0.49 %
Vibration period / residence time in B: 0.694 %
Relative error from A at 1300 K: 16.362 %
Relative error from A at 1500 K: 36.17 %
verified
```
